# Magnetoresistance of resonant tunneling through an unequally coupled level: a program that tests the result

```python
# Result under test: a level coupled much more strongly to one of two identical
# ferromagnetic electrodes has, on resonance, the magnetoresistance
#     M = (G_parallel - G_antiparallel)/G_antiparallel = -2 P^2/(1 + P^2).
# P: spin polarization of the electrode density of states
# gamma_L, gamma_R: spin-averaged full widths from strong and weak electrode
# r = gamma_R/gamma_L; s = (1-r)/(1+r); eps: level energy minus Fermi energy
# Each spin width is gamma*(1+P) for majority and gamma*(1-P) for minority.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def transmission(g_left, g_right, eps):
    return g_left * g_right / (eps**2 + (g_left + g_right)**2 / 4)


def spin_sums(P, gL, gR, eps_up=0.0, eps_dn=0.0):
    """Spin-summed transmission, parallel and antiparallel."""
    up, dn = 1 + P, 1 - P
    par = (transmission(gL*up, gR*up, eps_up)
           + transmission(gL*dn, gR*dn, eps_dn))
    anti = (transmission(gL*up, gR*dn, eps_up)
            + transmission(gL*dn, gR*up, eps_dn))
    return par, anti


def ratio_to_M(pair):
    return pair[0] / pair[1] - 1


def M_any_ratio(P, r):
    x = (P * (1 - r) / (1 + r))**2
    return (1 - x)**2 / ((1 - P**2) * (1 + x)) - 1


def level_polarization(P, gL, eps):
    w2 = gL**2 * (1 - P**2) / 4
    return P * (eps**2 - w2) / (eps**2 + w2)


def crossing_ratio(P):
    s2 = (3 - P**2 - np.sqrt((1 - P**2) * (9 - P**2))) / (2 * P**2)
    s = np.sqrt(s2)
    return (1 - s) / (1 + s)


# ---- Independent road: scattering states on explicit tight-binding chains ----
def chain_transmission(tL, tR, vL, vR, eps):
    """Match waves at energy zero (band centre); chain hoppings tL, tR."""
    k = np.pi / 2
    f = lambda n: np.exp(1j * k * n)
    # unknowns: reflected amplitude, level amplitude, transmitted amplitude
    A = np.array([[tL * f(2), vL, 0],
                  [-vL * f(1), eps, -vR * f(1)],
                  [0, vR, tR * f(2)]], dtype=complex)
    b = np.array([-tL * f(-2), vL * f(-1), 0], dtype=complex)
    refl, _, trans = np.linalg.solve(A, b)
    T = abs(trans)**2 * tR / tL
    assert abs(T + abs(refl)**2 - 1) < 1e-9
    return T


def chain_M(P, vL, vR, eps=0.0):
    # density of states at the band centre is inversely proportional to hopping
    t_maj, t_min = 1 / (1 + P), 1 / (1 - P)
    par = sum(chain_transmission(t, t, vL, vR, eps) for t in (t_maj, t_min))
    anti = (chain_transmission(t_maj, t_min, vL, vR, eps)
            + chain_transmission(t_min, t_maj, vL, vR, eps))
    return par / anti - 1


v_strong = 0.5
g_chain = 2 * v_strong**2          # mean width for unit mean density factor
T_wave = chain_transmission(1/1.6, 1/0.4, 0.5, 0.3, 0.2)
T_formula = transmission(2*0.5**2*1.6, 2*0.3**2*0.4, 0.2)
assert abs(T_wave - T_formula) < 1e-10
for P_test in (0.2, 0.5, 0.8):
    v_weak = 1e-3 * v_strong
    target = -2 * P_test**2 / (1 + P_test**2)
    assert abs(chain_M(P_test, v_strong, v_weak) - target) < 1e-4
    julliere = 2 * P_test**2 / (1 - P_test**2)
    assert abs(chain_M(P_test, v_strong, v_weak, 300.0) - julliere) < 1e-4
    for eps_test in (0.05, 0.2, 0.6):
        pe = level_polarization(P_test, g_chain, eps_test)
        expected = 2 * P_test * pe / (1 - P_test * pe)
        got = chain_M(P_test, v_strong, v_weak, eps_test)
        assert abs(got - expected) < 1e-4
    for r_test in (0.01, 0.2, 1.0):
        got = chain_M(P_test, v_strong, v_strong * np.sqrt(r_test))
        assert abs(got - M_any_ratio(P_test, r_test)) < 1e-9
    root = brentq(lambda r: chain_M(P_test, v_strong, v_strong*np.sqrt(r)),
                  1e-6, 1.0, xtol=1e-13)
    assert abs(root - crossing_ratio(P_test)) < 1e-8
assert abs(crossing_ratio(0.01) - (2 - np.sqrt(3))) < 1e-4

# Nearly full polarization: the order of the limits matters.
v_weak = v_strong * np.sqrt(1e-3)
P_test = 0.9999
M_near = chain_M(P_test, v_strong, v_weak)
limit_ratio = (1 - P_test**2) / (1 + P_test**2)
assert M_near < 0                          # r is still below the crossing
assert 1 + M_near > 100 * limit_ratio      # but the limiting ratio has failed
P_test = 1 - 1e-6
assert chain_M(P_test, v_strong, v_weak) > 0   # r is now above the crossing
root = brentq(lambda r: chain_M(P_test, v_strong, v_strong*np.sqrt(r)),
              1e-5, 1e-2, xtol=1e-13)
# the next term of the small-(1-P) law is relatively of order sqrt(1-P)
assert abs(root / (np.sqrt(1 - P_test) / 2) - 1) < 1e-2


# ---- Density of the level attached to one long chain, site by site ----
def level_density(hop, v, eps, sites=200000, eta=1e-4):
    z = 1j * eta
    g = 1 / z
    for _ in range(sites):
        g = 1 / (z - hop**2 * g)
    return -(1 / (z - eps - v**2 * g)).imag / np.pi


P_test = 0.3
for eps_test in (0.0, 0.4):
    d_up = level_density(1 / (1 + P_test), v_strong, eps_test)
    d_dn = level_density(1 / (1 - P_test), v_strong, eps_test)
    measured = (d_up - d_dn) / (d_up + d_dn)
    expected = level_polarization(P_test, g_chain, eps_test)
    assert abs(measured - expected) < 2e-3   # finite eta limits the accuracy


# ---- Thermal average; sinh grid resolves both the level and the Fermi edge ----
def thermal_M(P, gL, gR, kT):
    u_max = np.arcsinh(40 * kT / gL)
    u = np.linspace(-u_max, u_max, 8001)
    E = gL * np.sinh(u)
    weight = gL * np.cosh(u) / (4 * kT * np.cosh(E / (2 * kT))**2)
    par, anti = spin_sums(P, gL, gR, E, E)
    return np.sum(weight * par) / np.sum(weight * anti) - 1


for r_test in (0.001, 0.3):
    s_test = (1 - r_test) / (1 + r_test)
    hot = 0.6**2 * (1 - s_test**2) / (1 - 0.6**2)
    # finite gamma/kT leaves a correction of order 1e-3 or less
    assert abs(thermal_M(0.6, 1.0, r_test, 2000.0) - hot) < 1e-3


# ---- Mean-field interaction on the level ----
def occupation(eps, g):
    return 0.5 - np.arctan(2 * eps / g) / np.pi


def mean_field_levels(delta, U, g_up, g_dn, start):
    e_up = start
    for _ in range(5000):
        e_dn = delta + U * (occupation(e_up, g_up) - 0.5)
        e_up = delta + U * (occupation(e_dn, g_dn) - 0.5)
    return e_up, e_dn


filled = quad(lambda E: (0.7/(2*np.pi)) / ((E-0.2)**2 + 0.7**2/4),
              -np.inf, 0)[0]
assert abs(filled - occupation(0.2, 0.7)) < 1e-7
U_test = np.pi / 2 * np.sqrt(1.3 * 0.7)
assert abs(mean_field_levels(0, 0.95*U_test, 1.3, 0.7, 1.0)[0]) < 1e-8
assert abs(mean_field_levels(0, 1.05*U_test, 1.3, 0.7, 1.0)[0]) > 1e-2

# ---- Worked example: rough values for a Ni/NiO/Ni nanojunction ----
# P is a rough polarization of the tunnelling electrons, used here for the states
# that couple to the level; it is not that of nickel's total density of states.
P = 0.30
gL = 0.400                 # eV
barrier = 1.0              # eV
thickness = 1.3            # nm
distance = 0.3             # nm, level to strong electrode
area = 100.0               # nm^2
eps_r = 5.7                # fast (electronic) permittivity
radius = 0.3               # nm, size of the localized state
bias = 0.010               # V
delta = 0.050              # eV, detuning used for sizing
e, h, hbar = const.e, const.h, const.hbar
kappa = np.sqrt(2 * const.m_e * barrier * e) / hbar * 1e-9   # 1/nm
r = np.exp(-2 * kappa * (thickness - 2 * distance))
gR = gL * r
par, anti = spin_sums(P, gL, gR)
G0 = e**2 / h
M_res = par / anti - 1
M_limit = -2 * P**2 / (1 + P**2)
assert abs(M_res - M_limit) < 5 * r
w = gL * np.sqrt(1 - P**2) / 2

kB = const.k / e
M_cold = thermal_M(P, gL, gR, kB * 4.2)
M_room = thermal_M(P, gL, gR, kB * 300)
window = np.linspace(0, bias, 2001)
window_par, window_anti = spin_sums(P, gL, gR, window, window)
M_bias = window_par.mean() / window_anti.mean() - 1
M_detuned = ratio_to_M(spin_sums(P, gL, gR, delta, delta))

coulomb = e / (4 * np.pi * const.epsilon_0 * eps_r * 1e-9)   # eV nm
U = coulomb * (1 / radius - 1 / (2 * distance))
U_limit = np.pi / 2 * gL * np.sqrt(1 - P**2)
e_up, e_dn = mean_field_levels(delta, U, gL*(1+P), gL*(1-P), delta)
M_inter = ratio_to_M(spin_sums(P, gL, gR, e_up, e_dn))

# direct tunnelling, unit prefactor, both spins, all transverse wave vectors
direct = 2 * area * quad(
    lambda k: k/(2*np.pi)*np.exp(-2*thickness*np.sqrt(kappa**2+k**2)),
    0, 30)[0]
M_direct = (par + direct*(1+P**2)) / (anti + direct*(1-P**2)) - 1
# Interference, unit prefactor: the adverse case assumes that the parallel sum
# rises and the antiparallel sum falls by the same fraction. It illustrates the
# sensitivity to this assumption and is neither a bound nor a prediction.
T_small = transmission(gL*(1+P), gR*(1-P), 0.0)
interference = 2 * np.sqrt(np.exp(-2 * kappa * thickness) / T_small)
M_fano = (1 + M_res) * (1 + interference) / (1 - interference) - 1
for value in (M_cold, M_room, M_bias, M_detuned, M_inter, M_direct, M_fano):
    assert value < 0

print(f"polarization P                         {P:.2f}")
print(f"strong width gamma_L                   {gL*1e3:.0f} meV")
print(f"barrier height                         {barrier:.1f} eV")
print(f"barrier thickness                      {thickness:.1f} nm")
print(f"level to strong electrode              {distance:.1f} nm")
print(f"junction area                          {area:.0f} nm^2")
print(f"decay constant kappa                   {kappa:.3f} 1/nm")
print(f"weak width gamma_R                     {gR*1e3:.4f} meV")
print(f"coupling ratio r                       {r:.3e}")
print(f"required: r far below (1-P)/(1+P)      {(1-P)/(1+P):.3f}")
print(f"parallel transmission, both spins      {par:.4e}")
print(f"antiparallel transmission, both spins  {anti:.4e}")
print(f"parallel conductance                   {G0*par*1e6:.4f} uS")
print(f"antiparallel conductance               {G0*anti*1e6:.4f} uS")
print(f"parallel resistance                    {1e-6/(G0*par):.3f} Mohm")
print(f"antiparallel resistance                {1e-6/(G0*anti):.3f} Mohm")
print(f"M on resonance, actual r               {100*M_res:.2f} %")
print(f"M on resonance, limit r to 0           {100*M_limit:.2f} %")
print(f"M far from resonance (Julliere)        {200*P**2/(1-P**2):.2f} %")
print(f"M on resonance, equal couplings        {100*M_any_ratio(P,1):.2f} %")
print(f"coupling ratio where M changes sign    {crossing_ratio(P):.4f}")
print(f"detuning w where M changes sign        {w*1e3:.1f} meV")
print(f"thermal energy at 300 K                {kB*300*1e3:.2f} meV")
print(f"M at 4.2 K                             {100*M_cold:.2f} %")
print(f"M at 300 K, P held fixed               {100*M_room:.2f} %")
print(f"bias used for sizing                   {bias*1e3:.0f} mV")
print(f"barrier field at this bias             {bias/thickness*10:.3f} MV/cm")
print(f"M at this bias                         {100*M_bias:.2f} %")
print(f"detuning used for sizing               {delta*1e3:.0f} meV")
print(f"M at this detuning, no interaction     {100*M_detuned:.2f} %")
print(f"electronic relative permittivity       {eps_r:.1f}")
print(f"radius of localized state              {radius:.1f} nm")
print(f"charging energy U with image           {U*1e3:.0f} meV")
print(f"mean-field stability limit for U       {U_limit*1e3:.0f} meV")
print(f"mean-field majority level, detuned     {e_up*1e3:.1f} meV")
print(f"mean-field minority level, detuned     {e_dn*1e3:.1f} meV")
print(f"M at this detuning, mean-field U       {100*M_inter:.2f} %")
print(f"direct transmission, whole area        {direct:.3e}")
print(f"direct / resonant parallel             {100*direct/par:.2f} %")
print(f"M with direct tunnelling added         {100*M_direct:.2f} %")
print(f"interference estimate, relative        {100*interference:.1f} %")
print(f"M with adverse interference            {100*M_fano:.2f} %")
print("OK")
```

Running it gives:

```
polarization P                         0.30
strong width gamma_L                   400 meV
barrier height                         1.0 eV
barrier thickness                      1.3 nm
level to strong electrode              0.3 nm
junction area                          100 nm^2
decay constant kappa                   5.123 1/nm
weak width gamma_R                     0.3070 meV
coupling ratio r                       7.675e-04
required: r far below (1-P)/(1+P)      0.538
parallel transmission, both spins      6.1302e-03
antiparallel transmission, both spins  7.3365e-03
parallel conductance                   0.2375 uS
antiparallel conductance               0.2842 uS
parallel resistance                    4.211 Mohm
antiparallel resistance                3.518 Mohm
M on resonance, actual r               -16.44 %
M on resonance, limit r to 0           -16.51 %
M far from resonance (Julliere)        19.78 %
M on resonance, equal couplings        9.89 %
coupling ratio where M changes sign    0.2583
detuning w where M changes sign        190.8 meV
thermal energy at 300 K                25.85 meV
M at 4.2 K                             -16.44 %
M at 300 K, P held fixed               -15.13 %
bias used for sizing                   10 mV
barrier field at this bias             0.077 MV/cm
M at this bias                         -16.41 %
detuning used for sizing               50 meV
M at this detuning, no interaction     -14.49 %
electronic relative permittivity       5.7
radius of localized state              0.3 nm
charging energy U with image           421 meV
mean-field stability limit for U       599 meV
mean-field majority level, detuned     7.2 meV
mean-field minority level, detuned     46.3 meV
M at this detuning, mean-field U       -14.02 %
direct transmission, whole area        1.106e-04
direct / resonant parallel             1.80 %
M with direct tunnelling added         -15.95 %
interference estimate, relative        6.3 %
M with adverse interference            -5.20 %
OK
```
